# Why Hydrogen-Terminated Silicon Persists in Water Despite Exothermic Conversion to Silanol

**Question.** A silicon wafer whose surface bonds end in hydrogen can be rinsed in water and keep most of that hydrogen for a useful time. Yet the reaction

$$\mathrm{Si{-}H+H_2O\longrightarrow Si{-}OH+H_2}$$

releases energy. Why does the surface not convert at once?

**Answer.** The energy released compares the beginning of the reaction with its end. The speed depends on the highest point that must be crossed between them. The surface is therefore not stable in water; it is persistent, and for a limited time.

## The mechanism

For one water molecule to convert one site, four atoms must rearrange. The Si–H and O–H bonds break, and the Si–O and H–H bonds form. A new bond repays energy in full only when its atoms are close together and the old bonds have given way. While the old bonds are intact, the filled electron shells of the two molecules repel each other at short distance. Part of the cost, in repulsion and in stretching the old bonds, is therefore paid first.

The size of that cost can be seen in separate molecules, with silane, SiH₄, standing for the surface site. At the Hartree–Fock level in a small basis (3-21G with a d shell added on Si and O), lengthening one Si–H bond by 0.25 Å costs 0.48 eV, and lengthening one O–H bond of water by the same amount costs 1.05 eV. A larger basis or electron correlation shifts these costs by up to about 0.2 eV. Thermal energy at room temperature is 0.026 eV. These costs are not the barrier: the stretches were chosen, and in the real encounter the forming bonds repay part of them. They only make it plausible that the climb is of the order of an electronvolt.

Let $E_R$, $E_S$ and $E_P$ be the energies of reactants, saddle (the highest point on the easiest path) and products, each including zero-point vibration. Two differences matter:

$$\Delta E_0=E_P-E_R,\qquad E_0=E_S-E_R .$$

The first is the reaction energy, negative when heat is released. The second is the forward barrier. The reverse barrier is

$$E_S-E_P=(E_S-E_R)-(E_P-E_R)=E_0-\Delta E_0 .$$

## From the mechanism to the rate

Assume that the reactants stay in thermal equilibrium among themselves, that a system crossing the saddle does not turn back, and that motion there is classical along the path. Let $x$ be the coordinate along the path, $p$ its momentum and $\mu$ its effective mass. A phase-space cell $dx\,dp$ holds $dx\,dp/h$ states. Let $q_R$ be the partition function of the reactants, and $q^\ddagger$ that of all motions at the saddle except the one along $x$, each measured from its own zero-point level.

The probability of being in the cell at the saddle is

$$\frac{dx\,dp}{h}\,\frac{q^\ddagger}{q_R}\,e^{-E_0/k_BT}e^{-p^2/2\mu k_BT}.$$

Systems with momentum $p>0$ cross at speed $p/\mu$. Replacing $dx$ by this speed and adding all forward momenta gives the rate per site:

$$k=\frac{q^\ddagger}{q_R}e^{-E_0/k_BT}\,\frac1h\int_0^\infty\frac p\mu\,e^{-p^2/2\mu k_BT}\,dp .$$

With $\varepsilon=p^2/2\mu$ we have $d\varepsilon=p\,dp/\mu$, so the integral is $\int_0^\infty e^{-\varepsilon/k_BT}d\varepsilon=k_BT$. The mass cancels:

$$k=\frac{k_BT}{h}\,\frac{q^\ddagger}{q_R}\,e^{-E_0/k_BT}.$$

As a limiting case, take a single classical oscillator of angular frequency $\omega_R$ as the reactant. Then $q^\ddagger=1$ and $q_R=2\pi k_BT/h\omega_R$, so $k=(\omega_R/2\pi)e^{-E_0/k_BT}$: the system tries once per vibration and succeeds with the Boltzmann probability.

For a surface site that always has a water molecule beside it, I set $q^\ddagger/q_R=1$ as a simple estimate:

$$k=\frac{k_BT}{h}\,e^{-E_0/k_BT}.$$

The product energy does not appear. It enters through the reverse rate, which has the same saddle but starts from the products:

$$k_{\rm rev}=\frac{k_BT}{h}\frac{q^\ddagger}{q_P}e^{-(E_0-\Delta E_0)/k_BT}.$$

Dividing forward by reverse cancels $k_BT/h$, $q^\ddagger$ and $E_0$:

$$K=\frac{k}{k_{\rm rev}}=\frac{q_P}{q_R}\,e^{-\Delta E_0/k_BT}.$$

The barrier has left the equilibrium constant, just as the reaction energy was absent from the forward rate. This separation holds at fixed reactants and saddle. A chemical change that stabilises the product may also move the saddle, and then $k$ changes through $E_0$.

## Does the separation survive when motion is diffusive?

In a liquid, a system may recross the saddle many times. Consider the opposite extreme, diffusion with constant $D$ in a potential $V(x)$ given in units of $k_BT$. The current of probability density $P$ is

$$J=-D\left(\frac{dP}{dx}+P\frac{dV}{dx}\right)=-De^{-V}\frac{d}{dx}\left(Pe^{V}\right).$$

For a high barrier, $J$ is nearly constant across it. Multiply by $e^V$ and integrate from the reactant well to the product well. In the reactant well $Pe^V$ has a constant value $A$; on the product side it is negligible early in the reaction. Hence $J\int_{\rm top}e^Vdx=DA$. The reactant population is $N=A\int_{\rm well}e^{-V}dx$, and

$$k=\frac JN=\frac{D}{\int_{\rm well}e^{-V}dx\;\int_{\rm top}e^{V}dx}.$$

The integrals involve the reactant well and the barrier top, not the depth of the product well.

A numerical diagonalization of such a model, with a barrier of $12\,k_BT$ and a product well that starts about $6\,k_BT$ below the reactant well, confirms this. It yields the relaxation rate, which is the sum of the forward and reverse rates; with the product well already this deep, the reverse rate is negligible and the sum is practically the forward rate. Making the product well $10\,k_BT$ deeper, with the reactant well and barrier top held fixed, multiplies the equilibrium ratio of products to reactants by $2.0\times10^4$ and the relaxation rate by 0.999. Raising the barrier by $2\,k_BT$ instead multiplies the rate by 0.159. The exponential accounts for $e^{-2}=0.135$. In this model the curvatures of well and top grow in proportion to the barrier, so each Gaussian integral shrinks as its inverse square root; together they supply the remaining factor $14/12$.

## The reaction energy

I take separated molecules with round bond lengths. The electronic energies come from second-order perturbation theory (MP2) with the cc-pVTZ basis on Si and O and cc-pVDZ on H, giving $-0.740$ eV. The zero-point change is estimated from four bond stretches, in Hartree–Fock and the small basis:

$$\tfrac12(955+4584-2355-4025)\ \mathrm{cm^{-1}}=-420\ \mathrm{cm^{-1}}=-0.052\ \mathrm{eV}.$$

The positive terms are the Si–O and H–H bonds made, the negative ones the Si–H and O–H bonds broken; bending modes are left out. The omission matters: the full zero-point change may differ from this estimate by more than the estimate itself. The four-bond estimate is kept below for simplicity. Thus

$$\Delta E_0=-0.740-0.052=-0.792\ \mathrm{eV}.$$

The last digits carry no physical weight. Hartree–Fock in the same larger basis gives $-0.60$ eV, and MP2 in the small basis $-1.42$ eV. All these combinations of method and basis are exothermic, but the size remains uncertain by tenths of an electronvolt. With $q_P/q_R=1$, the value $-0.79$ eV gives $K\approx2\times10^{13}$, uncertain by powers of ten. Silanol is strongly favoured.

## The lifetime

The barrier is not computed here. I assume $E_0=1.5$ eV, a round value chosen to show how the rate law works. It is not a prediction for attack by one neutral water molecule, whose barrier may differ by several tenths of an electronvolt; each 0.1 eV changes the lifetime by a factor of 49. At 298.15 K,

$$\frac{E_0}{k_BT}=\frac{1.5}{0.025693}=58.38,\qquad e^{-58.38}=4.4\times10^{-26},$$

$$k=(6.21\times10^{12}\ \mathrm{s^{-1}})(4.4\times10^{-26})=2.7\times10^{-13}\ \mathrm{s^{-1}}.$$

The mean lifetime $1/k$ is about $10^5$ years, and about nine sites in a million convert per year. The reverse barrier is $1.5+0.79=2.29$ eV. In an 80 °C rinse the same barrier gives 11 years.

The argument can also be run backwards, without assuming a barrier. Setting $k=1/t$ and taking the logarithm gives the barrier for lifetime $t$:

$$\frac1t=\frac{k_BT}{h}e^{-E^*/k_BT}\quad\Longrightarrow\quad E^*=k_BT\ln\frac{k_BT\,t}{h}.$$

For one hour, $E^*=0.97$ eV. If several routes are open, their rates add, so none can be faster than the total. A surface with a mean lifetime of at least an hour must therefore have an effective barrier of at least 0.97 eV on every open route, where "effective" means that concentration and other prefactors have been absorbed into the barrier. If the true prefactor is a thousand times smaller than $k_BT/h$, the energy barrier itself may be lower by $k_BT\ln1000=0.18$ eV.

## What could shorten the lifetime?

**Tunnelling.** Hydrogen can pass below the barrier top. If $P(E)$ is the transmission probability at energy $E$, the classical rate is multiplied by

$$\kappa=\int_0^\infty P(E)\,e^{-(E-E_0)/k_BT}\frac{dE}{k_BT}.$$

A classical step, $P=1$ above $E_0$ and zero below, gives $\kappa=1$. For a barrier $E_0\,\mathrm{sech}^2(x/a)$ with barrier-top frequency $\omega$, the known transmission formula is

$$P=\frac{\sinh^2b}{\sinh^2b+\cosh^2d},\quad b=\frac{2\pi\sqrt{EE_0}}{\hbar\omega},\quad d=\frac\pi2\sqrt{\frac{16E_0^2}{(\hbar\omega)^2}-1}.$$

With an assumed 1500 cm⁻¹, or $\hbar\omega=0.186$ eV, the result is $\kappa\approx62$. This large factor comes from deep tunnelling. Well below the top, $P\approx e^{-2(d-b)}$, so $d\ln P/dE=(2\pi/\hbar\omega)\sqrt{E_0/E}$. The integrand peaks where this equals $1/k_BT$, at $E=E_0(2\pi k_BT/\hbar\omega)^2\approx1.13$ eV, some 0.37 eV below the top. The factor therefore depends on the assumed barrier shape.

**The surrounding dielectric.** Place a dipole $m$ in a sphere of radius $a$ inside a medium of relative permittivity $\epsilon$, in units with $4\pi\epsilon_0=1$. The potential is $(m/r^2+Br)\cos\theta$ inside and $C\cos\theta/r^2$ outside. Continuity of the potential gives $C=m+Ba^3$; continuity of the normal displacement gives $B-2m/a^3=-2\epsilon C/a^3$. Eliminating $C$,

$$B=-\frac{2(\epsilon-1)}{2\epsilon+1}\frac{m}{a^3},\qquad U=\tfrac12mB=-\frac{\epsilon-1}{2\epsilon+1}\frac{m^2}{a^3}.$$

The half appears because the reaction field is itself induced by the dipole. An assumed saddle dipole of 4 D in a 2.6 Å sphere, compared with water's computed 2.0 D in a 1.9 Å sphere, lowers the barrier by 0.10 eV for $\epsilon=78$. Together with the tunnelling factor, held at 62, this cuts the model lifetime to roughly 40 years. The sign of the dielectric shift depends on the assumed dipole: with the same radii, a saddle dipole below about 3.2 D would raise the barrier instead. For silane and a single water molecule, a Hartree–Fock estimate near the four-centre saddle gives only about 2 D, which would raise the barrier by about 0.1 eV. The 40 years therefore illustrate the formulas for a more polar saddle, not this path.

**Other water molecules.** A chain of waters could relay the proton and lower the barrier further. This is not computed. In the simple estimate, a total lowering of 0.53 eV would reduce the lifetime to one hour, since each 0.1 eV multiplies the rate by 49.

**Hydroxide.** This ion attacks by a different path. Suppose it takes the water's place beside a site in proportion to concentration:

$$k_{\rm OH}=\frac{k_BT}{h}\frac{[\mathrm{OH^-}]}{[\mathrm{H_2O}]}e^{-E_{\rm OH}/k_BT}.$$

At pH 7 its scarcity is worth $k_BT\ln(55.5/10^{-7})=0.52$ eV. It would convert a site within about an hour if its own barrier were $0.97-0.52=0.45$ eV. In this first-order model, each added pH unit makes the route ten times faster.

## The real wafer

Hydrogen-terminated silicon in water typically degrades over roughly hours to days, depending strongly on dissolved oxygen, pH and surface quality. The model's $10^5$ years is far from that range and must not be read as a shelf life. Real surfaces break the assumption of a single route through one neutral water molecule; silane also omits the silicon back-bonds and the crowding of a surface. An effective barrier of 1.0 eV instead of 1.5 eV already brings the lifetime down to $1.3\times10^4$ s, about 3.6 hours. Persistence for hours at room temperature thus requires an effective barrier of about 1 eV or more on the fastest route, however much energy the finished reaction releases. The numerical output below lists the main values used here; some of the values quoted for comparison are not part of it.

## Values computed for the example and the checks

```
temperature: 298.15 K
thermal energy kB T: 0.02569 eV
bond lengths: Si-H 1.48, O-H 0.96, H-H 0.74, Si-O 1.65 angstrom
reaction energy HF/small: -1.135 eV
reaction energy MP2/small: -1.423 eV
reaction energy HF/large: -0.601 eV
reaction energy MP2/large: -0.740 eV
stretch estimate Si-H: 2355 cm^-1
stretch estimate O-H: 4025 cm^-1
stretch estimate Si-O: 955 cm^-1
stretch estimate H-H: 4584 cm^-1
zero-point estimate, four bonds: -0.052 eV
total strain of round bond lengths: 0.0066 eV
reaction energy dE0: -0.792 eV
cost of Si-H longer by 0.25 angstrom: 0.476 eV
cost of O-H longer by 0.25 angstrom: 1.047 eV
model forward barrier E0: 1.500 eV
reverse barrier: 2.292 eV
equilibrium factor exp(-dE0/kT): 2.44e+13
kB T/h: 6.212e+12 s^-1
Boltzmann factor of barrier: 4.41e-26
rate k per site: 2.74e-13 s^-1
lifetime 1/k: 1.16e+05 years
fraction of sites converted per year: 8.65e-06
hot rinse temperature: 353.15 K
lifetime in hot rinse: 10.98 years
barrier for one-hour lifetime: 0.967 eV
lowering that gives one hour: 0.533 eV
lifetime for barrier 0.8 eV: 5.36e+00 s
lifetime for barrier 1.0 eV: 1.29e+04 s
lifetime for barrier 1.2 eV: 3.10e+07 s
rate gain if barrier falls 0.1 eV: 49.0
model: product 10 kT deeper, rate ratio: 0.9991
model: same change, equilibrium ratio: 2.029e+04
model: barrier 2 kT higher, rate ratio: 0.1586
model barrier-top frequency: 1500 cm^-1
tunnelling factor kappa: 61.61
energy equivalent of prefactor/1000: 0.177 eV
water dipole, HF/small: 2.02 D
model saddle dipole: 4.00 D
cavity radii: water 1.9, saddle 2.6 angstrom
relative permittivity: 78
dielectric barrier shift: -0.097 eV
lifetime, tunnelling + dielectric: 4.27e+01 years
water concentration: 55.5 mol/L
hydroxide concentration at pH 7: 1e-07 mol/L
energy equivalent of OH- scarcity: 0.517 eV
OH- barrier for one hour at pH 7: 0.450 eV
```
